# Spin-orbit splitting of the Cu2O valence edge from t2g orbitals: a program that tests the result

```python
"""
Result under test: spin-orbit coupling zeta*L.S projected on d orbitals yz, zx, xy
gives a doublet at +zeta and a quartet at -zeta/2, so doublet - quartet = 1.5 zeta.
In the Cu2O cell (4 Cu, 2 O) a general T2g triplet of Cu d and O p orbitals at the
zone centre has, to first order in the spin-orbit coupling,
    splitting = 1.5*(kappa*zeta_d - w_p*zeta_p),
    kappa = a^2 - b^2/2 - sqrt(6)*b*c,
a, b, c: amplitudes of the three d triplets A, B, C built below; w_p: O 2p weight.
L and S are in units of hbar; energies are electron energies in eV.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import block_diag

# ---------- orbitals and angular momentum ----------
levi = np.zeros((3, 3, 3))
for i, j, k in itertools.permutations(range(3)):
    levi[i, j, k] = (i - j) * (j - k) * (k - i) / 2
L_p = -1j * levi                      # L_p[k] acts on p orbitals x, y, z

# d orbital = r^T Q r; order yz, zx, xy, 3z2-r2, x2-y2, normalized tr(Q Q) = 1
Q = np.zeros((5, 3, 3))
for orb, (i, j) in enumerate([(1, 2), (0, 2), (0, 1)]):
    Q[orb, i, j] = Q[orb, j, i] = 1 / np.sqrt(2)
Q[3] = np.diag([-1, -1, 2]) / np.sqrt(6)
Q[4] = np.diag([1, -1, 0]) / np.sqrt(2)
L_d = np.array([[[np.trace(Q[a] @ (L_p[k] @ Q[b] + Q[b] @ L_p[k].T))
                  for b in range(5)] for a in range(5)] for k in range(3)])

# the same matrices from the differential operator -i r x grad
r = sp.symbols("x y z", real=True)
for b in range(5):
    f = sum(float(Q[b, i, j]) * r[i] * r[j] for i in range(3) for j in range(3))
    for k in range(3):
        i, j = (k + 1) % 3, (k + 2) % 3
        g = sp.expand(r[i] * sp.diff(f, r[j]) - r[j] * sp.diff(f, r[i]))
        image = -1j * np.array(sp.hessian(g, r).tolist(), dtype=float) / 2
        column = np.array([np.trace(Q[a] @ image) for a in range(5)])
        assert np.allclose(column, L_d[k][:, b], atol=1e-12)
assert np.allclose(sum(m @ m for m in L_d), 6 * np.eye(5))

spin = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]]) / 2


def dot_spin(L):
    return sum(np.kron(L[k], spin[k]) for k in range(3))


# ---------- one d shell ----------
L_t = L_d[:, :3, :3]
assert np.allclose(L_t, -L_p)         # projected L is minus an l = 1 operator
t2g_levels = np.linalg.eigvalsh(dot_spin(L_t))
assert np.allclose(t2g_levels, [-0.5] * 4 + [1.0] * 2)


def signed_splitting(six):
    """doublet minus quartet, recognized by degeneracy"""
    e = np.sort(six)
    if e[2] - e[1] > e[4] - e[3]:
        quartet, doublet = e[2:], e[:2]
    else:
        quartet, doublet = e[:4], e[4:]
    assert np.ptp(quartet) < 1e-9 and np.ptp(doublet) < 1e-9
    return doublet.mean() - quartet.mean()


# ---------- the cell: 4 Cu d shells, 2 O p shells ----------
axes = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
T = np.eye(5)[:3]
e_orb = np.zeros((3, 5))
e_orb[:, 3] = [-0.5, -0.5, 1]
e_orb[:, 4] = [np.sqrt(3) / 2, -np.sqrt(3) / 2, 0]
copies = np.zeros((4, 3, 26))         # triplets A, B, C, P; three partners each
for k in range(3):
    l, m = (k + 1) % 3, (k + 2) % 3
    copies[0, k, :20] = np.kron(np.ones(4) / 2, T[k])
    copies[1, k, :20] = (np.kron(axes[:, l] / 2, T[m])
                         + np.kron(axes[:, m] / 2, T[l])) / np.sqrt(2)
    copies[2, k, :20] = np.kron(axes[:, k] / 2, e_orb[k])
    copies[3, k, 20 + k] = 1 / np.sqrt(2)
    copies[3, k, 23 + k] = -1 / np.sqrt(2)


def cell_L(zd, zp):
    return np.array([block_diag(zd * np.kron(np.eye(4), L_d[k]),
                                zp * np.kron(np.eye(2), L_p[k])) for k in range(3)])


# 48 symmetry operations: permute Cu axes, swap or keep the O atoms
operations, characters = [], []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        R = np.diag(signs) @ np.eye(3)[list(perm)]
        move = np.zeros((4, 4))
        for i in range(4):
            n = R @ axes[i]
            n = n * np.prod(n)
            move[np.argmax(axes @ n), i] = 1
        keep = np.prod(R @ axes[0]) > 0
        swap = np.eye(2) if keep else np.eye(2)[::-1]
        D = np.einsum("aij,jk,bkl,il->ab", Q, R.T, Q, R.T) if False else np.array(
            [[np.trace(Q[a] @ R @ Q[b] @ R.T) for b in range(5)] for a in range(5)])
        operations.append(block_diag(np.kron(move, D), np.kron(swap, R)))
        characters.append(np.trace(D[:3, :3]))
projector = 3 / 48 * sum(c * U for c, U in zip(characters, operations))
flat = copies.reshape(12, 26)
assert np.allclose(flat @ flat.T, np.eye(12))
assert np.allclose(projector, flat.T @ flat)      # A, B, C, P are all T2g states

# kappa as a quadratic form: <x-partner|L_z|y-partner> = i*kappa
kappa_form = (copies[:3, 0] @ cell_L(1, 0)[2] @ copies[:3, 1].T).imag
kappa_range = np.linalg.eigvalsh(kappa_form)
assert np.allclose(kappa_range, [-1.5, 1, 1])


def kappa(c):
    return c[0]**2 - c[1]**2 / 2 - np.sqrt(6) * c[1] * c[2]


# random Hamiltonian with the full symmetry, weak spin-orbit coupling added
rng = np.random.default_rng(7)
H = rng.normal(size=(26, 26)) * 5
H = H + H.T
H = sum(U @ H @ U.T for U in operations) / 48
energies, vectors = np.linalg.eigh(copies[:, 0] @ H @ copies[:, 0].T)
step, ratio = 1e-4, 0.7
V = dot_spin(cell_L(1, ratio))
worst_error = 0
for energy, c in zip(energies, vectors.T):
    value = []
    for s in (step, -step):
        levels = np.linalg.eigvalsh(np.kron(H, np.eye(2)) + s * V)
        near = levels[np.argsort(abs(levels - energy))[:6]]
        value.append(signed_splitting(near))
    slope = (value[0] - value[1]) / (2 * step)
    error = abs(slope - 1.5 * (kappa(c) - ratio * c[3]**2))
    worst_error = max(worst_error, error)
assert worst_error < 1e-4              # slope error of order step^2 and rounding remain

# weights of j = 5/2 and j = 3/2 in the doublet, from J^2
J = np.array([np.kron(np.kron(np.eye(4), L_d[k]), np.eye(2))
              + np.kron(np.eye(20), spin[k]) for k in range(3)])
J2 = sum(m @ m for m in J)


def doublet_weights(c):
    """needs kappa > 0, so that the doublet is the upper pair"""
    states = np.kron(np.tensordot(c, copies[:3, :, :20], axes=1).T, np.eye(2))
    LS = dot_spin(cell_L(1, 0))[:40, :40]
    v = np.linalg.eigh(states.T @ LS @ states)[1][:, -1]
    psi = states @ v
    total = np.vdot(psi, psi).real
    w52 = (np.vdot(psi, J2 @ psi).real - 3.75 * total) / 5
    return w52, total - w52


w52, w32 = doublet_weights(np.array([0.8, 0.4, -0.2]))
assert abs(w52 - 1.5 * w32 - kappa([0.8, 0.4, -0.2])) < 1e-10
pure52, pure32 = doublet_weights(np.array([1.0, 0, 0]))
assert abs(pure52 - 1) < 1e-10

# triplets with one value of |m| about the local O-Cu-O axis
m2 = block_diag(*[np.linalg.matrix_power(
    np.tensordot(n / np.sqrt(3), L_d, axes=1), 2) for n in axes]).real
m2_values, m2_vectors = np.linalg.eigh(copies[:3, 0, :20] @ m2 @ copies[:3, 0, :20].T)
assert np.allclose(m2_values, [0, 1, 4])
local_kappa = [kappa(v) for v in m2_vectors.T]
assert np.allclose(local_kappa, [0, -0.5, 1])
inphase_m = m2_vectors[0]**2

# ---------- worked example: round model parameters, not the real Cu2O edge ----------
zeta_d, zeta_p, D_gap, temperature = 0.10, 0.02, 1.0, 300.0
w_oxygen, w_bad = 0.10, 0.02
shell = np.linalg.eigvalsh(zeta_d * dot_spin(L_t))
ideal = signed_splitting(shell)
assert abs(ideal - 1.5 * zeta_d) < 1e-12

site_H = np.kron(np.diag([0, 0, 0, -D_gap, -D_gap]), np.eye(2)) + zeta_d * dot_spin(L_d)
site_levels = np.linalg.eigvalsh(site_H)[-6:]
mixed = signed_splitting(site_levels)
quartet_root = (-(D_gap + zeta_d / 2) / 2
                + np.sqrt(((D_gap - zeta_d / 2) / 2)**2 + 1.5 * zeta_d**2))
assert abs(mixed - (zeta_d - quartet_root)) < 1e-12
second_order = 1.5 * zeta_d**2 / D_gap
assert abs((ideal - mixed) - second_order) < 0.1 * second_order  # next order ~ zeta/D

bad = np.linalg.eigh(kappa_form)[1][:, 0]


def cell_splitting(w_o, w_b):
    c = np.zeros(4)
    c[0] = np.sqrt(1 - w_o - w_b)
    c[:3] += np.sqrt(w_b) * bad
    c[3] = np.sqrt(w_o)
    edge = np.tensordot(c, copies, axes=1)
    H0 = -D_gap * (np.eye(26) - edge.T @ edge)
    full = np.kron(H0, np.eye(2)) + dot_spin(cell_L(zeta_d, zeta_p))
    first = 1.5 * (zeta_d * kappa(c) - zeta_p * c[3]**2)
    return signed_splitting(np.linalg.eigvalsh(full)[-6:]), first, kappa(c)


assert abs(cell_splitting(0, 0)[0] - mixed) < 1e-10
oxygen_first = cell_splitting(w_oxygen, 0)[1]
bad_first = cell_splitting(0, w_bad)[1]
joint, joint_first, joint_kappa = cell_splitting(w_oxygen, w_bad)
assert joint < joint_first < ideal

kT = constants.k * temperature / constants.e
population = 2 * np.exp(-ideal / kT)
population_joint = 2 * np.exp(-joint / kT)
mass_ratio = 3.0
wavenumber = ideal * constants.e / (constants.h * constants.c) / 100

print("L.S levels in t2g (units of zeta):", np.round(t2g_levels, 6))
print("kappa form, rows A B C:")
print(np.round(kappa_form, 5))
print("eigenvalues of kappa form:", np.round(kappa_range, 5))
print("kappa for local |m| = 0, 1, 2:", np.round(np.array(local_kappa) + 0.0, 5))
print("in-phase t2g: weights of |m| = 0, 1, 2:", np.round(inphase_m, 5))
print(f"in-phase doublet: weight of j=5/2 = {pure52:.6f}")
print(f"random cell: largest error of splitting/zeta_d = {worst_error:.1e}")
print(f"zeta_d = {zeta_d:.3f} eV, zeta_p = {zeta_p:.3f} eV")
print(f"distance D to other levels = {D_gap:.2f} eV")
print(f"doublet energy, first order = {shell[-1]:.4f} eV")
print(f"quartet energy, first order = {shell[0]:.4f} eV")
print(f"ideal splitting = {ideal:.4f} eV = {wavenumber:.0f} cm^-1")
print(f"quartet energy with e_g mixing = {quartet_root:.4f} eV")
print(f"splitting with e_g mixing = {mixed:.4f} eV")
print(f"change by e_g mixing = {mixed - ideal:.4f} eV")
print(f"second-order estimate of that change = {-second_order:.4f} eV")
print(f"oxygen weight = {w_oxygen:.2f}, least favourable d weight = {w_bad:.2f}")
print(f"change by oxygen weight, first order = {oxygen_first - ideal:.4f} eV")
print(f"change by unfavourable d weight, first order = {bad_first - ideal:.4f} eV")
print(f"kappa with both weights = {joint_kappa:.4f}")
print(f"splitting with both weights, first order = {joint_first:.4f} eV")
print(f"splitting with all three effects, cell model = {joint:.4f} eV")
print(f"ratio of that splitting to zeta_d = {joint / zeta_d:.3f}")
print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"holes quartet/doublet, ideal, equal masses = {population:.5f}")
print(f"same, quartet mass {mass_ratio:.0f} times larger = "
      f"{population * mass_ratio**1.5:.5f}")
print(f"same, cell-model splitting, equal masses = {population_joint:.5f}")
print(f"same, cell-model splitting, mass {mass_ratio:.0f} times larger = "
      f"{population_joint * mass_ratio**1.5:.5f}")
print("every check passed")
```

Running it gives:

```
L.S levels in t2g (units of zeta): [-0.5 -0.5 -0.5 -0.5  1.   1. ]
kappa form, rows A B C:
[[ 1.       0.       0.     ]
 [ 0.      -0.5     -1.22474]
 [ 0.      -1.22474  0.     ]]
eigenvalues of kappa form: [-1.5  1.   1. ]
kappa for local |m| = 0, 1, 2: [-0.  -0.5  1. ]
in-phase t2g: weights of |m| = 0, 1, 2: [0.33333 0.22222 0.44444]
in-phase doublet: weight of j=5/2 = 1.000000
random cell: largest error of splitting/zeta_d = 3.9e-09
zeta_d = 0.100 eV, zeta_p = 0.020 eV
distance D to other levels = 1.00 eV
doublet energy, first order = 0.1000 eV
quartet energy, first order = -0.0500 eV
ideal splitting = 0.1500 eV = 1210 cm^-1
quartet energy with e_g mixing = -0.0345 eV
splitting with e_g mixing = 0.1345 eV
change by e_g mixing = -0.0155 eV
second-order estimate of that change = -0.0150 eV
oxygen weight = 0.10, least favourable d weight = 0.02
change by oxygen weight, first order = -0.0180 eV
change by unfavourable d weight, first order = -0.0075 eV
kappa with both weights = 0.8500
splitting with both weights, first order = 0.1245 eV
splitting with all three effects, cell model = 0.1125 eV
ratio of that splitting to zeta_d = 1.125
temperature = 300 K, kT = 0.02585 eV
holes quartet/doublet, ideal, equal masses = 0.00604
same, quartet mass 3 times larger = 0.03139
same, cell-model splitting, equal masses = 0.02580
same, cell-model splitting, mass 3 times larger = 0.13406
every check passed
```
